\section*{Bias-Insensitive Oxide-Trap Capture through One Metastable Intermediate State}

\section{Two steps in series}

An oxide trap near a transistor channel is empty and neutral in its stable state 1. Its other stable state, 2, holds one captured electron. Suppose that the trap must pass through a metastable state $M$ and that, for the moment, it never turns back. If $1\to M$ has rate $a$ and $M\to2$ has rate $c$, the mean waiting times add:
\begin{equation}
\tau=\frac1a+\frac1c\qquad(\text{no return}).\label{series}
\end{equation}
Let the first step be a rearrangement of atoms in a neutral defect, and the second the capture of an electron from the channel. A gate bias that raises $c$ shortens only the second term. Once $c\gg a$, the capture time stays near $1/a$, however strongly $c$ varies.

A metastable state can also relax back to state 1. This return changes the condition for insensitivity, and the charge of $M$ decides whether the insensitive time is the one seen in a channel current monitored at fixed bias.

\section{The first-passage time with return}

Let $b$ be the rate of $M\to1$. The gate voltage is stepped quickly to a new value and then held, the temperature is fixed, and the trap starts in state 1. The transitions have no memory, so all rates are constants after the step. The capture time is the time of first arrival in state 2; later emission does not affect it.

Let $T_1$ and $T_M$ be the mean times to reach 2 from 1 and from $M$. From state 1 the trap waits $1/a$ on average and enters $M$. From $M$ it waits $1/(b+c)$ and returns to 1 with probability $b/(b+c)$. Hence
\begin{align}
T_1&=\frac1a+T_M,\label{first}\\
T_M&=\frac1{b+c}+\frac{b}{b+c}T_1.\label{middle}
\end{align}
Insert \eqref{middle} in \eqref{first} and collect $T_1$ on the left:
\begin{equation}
\frac{c}{b+c}\,T_1=\frac1a+\frac1{b+c}
=\frac{a+b+c}{a(b+c)} .
\end{equation}
Multiplication by $(b+c)/c$ gives
\begin{equation}
\boxed{\tau\equiv T_1=\frac{a+b+c}{ac}
=\frac1a+\frac1c+\frac{b}{ac}.}\label{tau}
\end{equation}

The last term is the cost of failed attempts. Each visit to $M$ succeeds with probability $c/(b+c)$, so the mean number of visits is $(b+c)/c=1+b/c$. Each is preceded by a wait $1/a$ in state 1 and lasts $1/(b+c)$. The total mean times spent in 1 and $M$ are therefore $(b+c)/(ac)$ and $1/c$, whose sum is \eqref{tau}.

When $b\gg a$ and $b\gg c$, states 1 and $M$ come close to equilibrium before capture, and $\tau\simeq b/(ac)$. The factor $a/b$ is then the small equilibrium weight of $M$ relative to 1. In this limit $\tau$ follows $1/c$ in full, even if $c\gg a$.

\subsection{The spread of capture times}

Let $\psi_1(s)$ and $\psi_M(s)$ be the averages of $e^{-st}$ over the arrival time $t$ from the two starting states. The same first-step argument gives
\begin{equation}
\psi_1=\frac{a}{s+a}\psi_M,\qquad
\psi_M=\frac{c+b\psi_1}{s+b+c}.
\end{equation}
Eliminating $\psi_M$ gives $[(s+a)(s+b+c)-ab]\psi_1=ac$, or
\begin{equation}
\psi_1(s)=\frac{ac}{s^2+(a+b+c)s+ac}
=\frac1{1+\tau s+s^2/(ac)} .
\end{equation}
For small $s$,
\begin{equation}
\ln\psi_1=-\tau s+\left(\frac{\tau^2}{2}-\frac1{ac}\right)s^2+\cdots .
\end{equation}
The coefficient of $s^2$ is half the variance, so
\begin{equation}
\frac{\operatorname{var}t}{\tau^2}
=1-\frac{2}{ac\,\tau^2}
=1-\frac{2ac}{(a+b+c)^2}.\label{variance}
\end{equation}
An exponential distribution has the value 1. If one forward rate is far below the other, the correction is small. A nearly exponential histogram of capture times therefore does not rule out an intermediate.

\section{When the bias dependence disappears}

Let $V$ be the gate voltage. The rearrangement rates are taken to be independent of the oxide field, so only electron exchange responds to $V$. This assumption is examined with numbers below. From \eqref{tau},
\begin{equation}
\ln\tau=\ln(a+b+c)-\ln a-\ln c.\label{log}
\end{equation}

\subsection{Neutral intermediate}

If $M$ is neutral, $a$ and $b$ are fixed and $c(V)$ is the electronic rate. Differentiate \eqref{log} and use $dc/dV=c\,d\ln c/dV$:
\begin{align}
\frac{d\ln\tau}{dV}
&=\left(\frac{c}{a+b+c}-1\right)\frac{d\ln c}{dV}\nonumber\\
&=-\frac{a+b}{a+b+c}\frac{d\ln c}{dV}.\label{neutral}
\end{align}
A trap that captured by the same electronic step alone would have $\tau=1/c$ and slope $-d\ln c/dV$. The intermediate multiplies this slope by the share $(a+b)/(a+b+c)$. The capture time is insensitive when
\begin{equation}
c\gg a+b,\qquad \tau\to\frac1a .\label{condition}
\end{equation}
Electron capture must outrun the return to state 1 as well as the entry into $M$. The distance from the plateau follows from \eqref{tau}:
\begin{equation}
a\tau-1=\frac{a+b}{c}.\label{excess}
\end{equation}

\subsection{Charged intermediate}

If the electron arrives in the first step and the atoms rearrange afterwards, $a(V)$ and $b(V)$ are electronic and $c$ is fixed. Then
\begin{align}
\frac{d\ln\tau}{dV}
&=\frac{a\,\dfrac{d\ln a}{dV}+b\,\dfrac{d\ln b}{dV}}{a+b+c}
-\frac{d\ln a}{dV}\nonumber\\
&=-\frac{c}{a+b+c}\frac{d\ln a}{dV}
+\frac{b}{a+b+c}\frac{d\ln(b/a)}{dV}.\label{charged}
\end{align}
The second line follows on writing the subtracted term over the common denominator. If bias raises $a$ and lowers $b/a$, both terms are negative and cannot cancel. The passage to state 2 is then insensitive when $a\gg b+c$, with $\tau\to1/c$.

This insensitive time is not the time at which the channel first sees the charge. The charge appears on entry into $M$, after a mean time $1/a$, which still depends on bias. What has become insensitive is the later passage into the stable charged state. If the current is monitored continuously at fixed bias and the electronic rate varies strongly with $V$, a bias-insensitive first appearance of charge thus requires the neutral intermediate within this three-state model. A measurement that pulses the gate and reads the charge later at low bias is different: if the delay before the reading is long compared with the emission time of a charged $M$ and short compared with the lifetime of state 2, only state 2 keeps its electron, and the insensitive time $1/c$ is what is measured.

\section{The electronic rate and its gate dependence}

The rate of electron exchange is needed to locate the plateau. Treat the atoms classically, with one coordinate $q$ and equal curvatures before and after capture. An electron comes from a channel state of energy $\varepsilon$ above the band edge. With relaxation energy $\lambda$ and trap level $E'$ measured from the same edge,
\begin{equation}
U_i=\lambda q^2,\qquad
U_f=\lambda(q-1)^2+E'-\varepsilon .
\end{equation}
Here $E'$ is the energy difference between the relaxed trap states after and before capture. The gap is
\begin{equation}
U_f-U_i=\lambda+E'-\varepsilon-2\lambda q .
\end{equation}
The Boltzmann weight $e^{-\lambda q^2/kT}$ gives $q$ mean zero and variance $kT/(2\lambda)$. The gap is therefore Gaussian, with mean $\lambda+E'-\varepsilon$ and variance $4\lambda^2kT/(2\lambda)=2\lambda kT$. Its probability density at zero gap, where the electron can transfer without a change of energy, is
\begin{equation}
G(\varepsilon)=\frac{1}{\sqrt{4\pi\lambda kT}}
\exp\left[-\frac{(\lambda+E'-\varepsilon)^2}{4\lambda kT}\right].\label{gaussian}
\end{equation}
For weak coupling, the golden rule makes the rate proportional to $G$. With constant coupling and a constant density of channel states,
\begin{equation}
k_{\rm cap}=w\int_0^\infty f(\varepsilon)G(\varepsilon)\,d\varepsilon,
\quad
f=\frac1{1+e^{(\varepsilon-\varphi)/kT}} .\label{capture}
\end{equation}
The prefactor $w$ contains the coupling, the density of states and the tunnelling decay into the oxide. The Fermi energy above the band edge is $\varphi$; a negative value puts it in the gap.

For the reverse transfer, $\varepsilon-E'$ replaces $E'-\varepsilon$ in the Gaussian, and $1-f$ replaces $f$. Since $(\lambda+y)^2-(\lambda-y)^2=4\lambda y$ with $y=E'-\varepsilon$, the ratio of reverse to forward Gaussians is $e^{(E'-\varepsilon)/kT}$. Also $(1-f)/f=e^{(\varepsilon-\varphi)/kT}$. The energy $\varepsilon$ cancels in the product, so the integrated rates obey
\begin{equation}
\frac{k_{\rm em}}{k_{\rm cap}}=e^{(E'-\varphi)/kT}.\label{balance}
\end{equation}
Unit degeneracy has been assigned to each trap state.

In a two-dimensional parabolic band of mass $m$ and total degeneracy $g_d$, the number of states per area in $dk$ is $g_d k\,dk/(2\pi)$. With $k\,dk=m\,d\varepsilon/\hbar^2$, the density of states is $g=g_dm/(2\pi\hbar^2)$, and
\begin{equation}
n=g\int_0^\infty f\,d\varepsilon
=g kT\ln(1+e^{\varphi/kT}).\label{density}
\end{equation}
Assume no other charge and no field behind the channel. Gauss's law then gives the oxide field $F=en/\epsilon$, with $e$ the elementary charge and $\epsilon$ the oxide permittivity. For energies in eV, fields in V/nm and lengths in nm,
\begin{equation}
V=\varphi+Ft,\qquad E'=E'_0-Fx .\label{gate}
\end{equation}
Here $t$ is the oxide thickness, $x$ the trap depth from the channel, and $V=0$ the gate voltage at which an uncharged channel would have its Fermi energy at the band edge. A positive gate lowers the electron's energy at the trap, hence the minus sign.

\section{A trap beside a molybdenum disulphide channel}

Take an n-channel monolayer of MoS$_2$ at 300 K, with $m=0.5$ electron masses and $g_d=4$, on 10 nm of Al$_2$O$_3$ with relative permittivity 8. These are rough typical values. The trap has round model parameters: $x=1$ nm, $E'_0=0$, $\lambda=1.0$ eV and $w=2\times10^{10}$ s$^{-1}$. Its neutral intermediate lies $\Delta=0.20$ eV above state 1, behind a barrier $B=0.70$ eV. With attempt rate $10^{13}$ s$^{-1}$ in both directions and $kT=0.02585$ eV,
\begin{align}
a&=10^{13}e^{-0.70/0.02585}=17.4\ \text{s}^{-1},\\
b&=10^{13}e^{-0.50/0.02585}=3.98\times10^4\ \text{s}^{-1}.
\end{align}
The plateau is $1/a=57.5$ ms. Equations \eqref{capture}--\eqref{gate} give the following values; $\tau_e$ is the emission time derived below.
\begin{center}
\begin{tabular}{ccccc}
$V$ (V)&$E'-\varphi$ (eV)&$c$ (s$^{-1}$)&$\tau$ (ms)&$\tau_e$ (ms)\\
0&0.077&$4.53\times10^3$&563&0.037\\
1&$-0.085$&$2.85\times10^5$&65.5&0.78\\
1.5&$-0.146$&$9.45\times10^5$&59.9&7.5\\
2&$-0.205$&$2.69\times10^6$&58.3&72\\
3&$-0.320$&$1.61\times10^7$&57.6&6030
\end{tabular}
\end{center}

At 0 V, $c$ already exceeds $a$ by a factor of 260, yet $\tau$ is far from its plateau. The reason is $b/c=8.8$: the trap makes 9.8 visits to $M$ per capture. At 1 V the share in \eqref{neutral} is 0.123. It reduces the slope from 1.13 decades per volt, for the electronic step alone, to 0.139.

Equation \eqref{excess} puts $\tau$ within 10\% of $1/a$ when $c\ge10(a+b)=3.99\times10^5$ s$^{-1}$, reached at 1.13 V. Between 1.5 and 3 V,
\begin{equation}
\frac{\tau(1.5)}{\tau(3)}
=\frac{1+0.0422}{1+0.0025}=1.040,
\end{equation}
while $1/c$ falls by a factor of 17. The electronic step is the same in this comparison; the intermediate makes the difference.

\subsection{Two ways to lose the plateau}

Raise the neutral intermediate to $\Delta=0.45$ eV, keeping $B$ and $E'_0$, and hence $a$ and $c$, fixed. The return rate becomes $b=6.3\times10^8$ s$^{-1}$. At 2 V, $c$ is still more than $10^5$ times $a$, but the share is 0.996 and $\tau$ is 13.6 s. The trap has almost the full sensitivity of its electronic step.

For a charged intermediate, use the original electronic parameters for the first step and $17.4$ s$^{-1}$ for the second. The mean passage to the stable charged state changes from 59.7 ms at 1 V to 57.5 ms at 3 V. The first charge, however, appears after 3.5 and 0.062 $\mu$s, respectively. If state 2 lies 0.2 eV below $M$ and the charge is read 1 ms after the gate returns to $-0.5$ V, the pulse length that leaves the trap charged with probability 63\% is about 58 ms throughout 1.5 to 3 V. This works because $M$ empties in 9 $\mu$s at $-0.5$ V; with $\lambda=1.8$ eV it needs 28 ms, and the same pulse length falls from 2.9 to 0.12 ms between 1.5 and 3 V. If $\lambda$ is raised to 2.8 eV, electron capture at 2 V slows to 0.0665 s$^{-1}$. The first term of \eqref{tau} then dominates, $\tau=15.1$ s, and the passage follows the bias-dependent electronic rate. These are classical values; quantum nuclear motion with 50 meV phonons raises this rate about sevenfold and gives $\tau\approx2$ s, still dominated by the first term.

\section{Emission as a companion signature}

With a neutral intermediate, let $d$ be the electronic rate of $2\to M$. The path from 2 to 1 has entry rate $d$, return rate $c$ and completion rate $b$. Relabelling \eqref{tau} gives
\begin{equation}
\tau_e=\frac{b+c+d}{bd}.\label{emission}
\end{equation}
With equal attempt rates, $a/b=e^{-\Delta/kT}$; \eqref{balance} gives $c/d=e^{(\varphi-E')/kT}$. Therefore
\begin{align}
\frac{\tau_e}{\tau}
&=\frac{ac}{bd}\,\frac{b+c+d}{a+b+c}\nonumber\\
&\simeq e^{(\varphi-E'-\Delta)/kT}
\qquad(a,d\ll b+c).\label{ratio}
\end{align}
At 2 V the exponent is $(0.2054-0.2000)/0.02585=0.21$, so the two times are nearly equal and the trap would produce telegraph noise with comparable high and low periods. From 1.5 to 3 V, $\tau_e$ rises by a factor of about 800, while $\tau$ changes by 4\%.

This reading assumes a detector slower than the visits to $M$. Such a visit lasts $1/(b+c)=0.37\ \mu$s at 2 V, and about $c/b=67$ of them end in recapture before one emission is completed. A faster detector would see these short neutral intervals as separate events, with recapture times that depend on bias. At 0 V a stay in state 2 lasts only $1/d=11\ \mu$s, less than a visit to $M$ (23 $\mu$s), so a slow detector would miss the captured state there.

\section{How flat the plateau can be}

The plateau inherits every field dependence of $a$, because \eqref{condition} suppresses changes in $c$ but not in $a$. Suppose that the dipole along the field differs by $p$ between the top of the rearrangement barrier and state 1. A field change $\delta F$ then multiplies $a$ by $e^{p\,\delta F/kT}$ or its inverse, according to the dipole's direction. For $p=0.02\ e\,$nm and the change of 0.147 V/nm between 1.5 and 3 V, the factor is $e^{0.114}=1.12$. If the local field is larger by $(8+2)/3=3.33$, the Lorentz estimate for a site of cubic symmetry, it is 1.46. Either exceeds the 4\% drift of the ideal model.

A direct capture path $1\to2$ of rate $r$ also limits the plateau. The first-step equations become
\begin{equation}
(a+r)T_1=1+aT_M,\qquad (b+c)T_M=1+bT_1 .
\end{equation}
Multiplying the first by $b+c$ and inserting the second,
\begin{equation}
\tau=\frac{a+b+c}{(a+r)(b+c)-ab}
=\frac{a+b+c}{ac+r(b+c)} .\label{direct}
\end{equation}
For $c\gg a+b$ this tends to $1/(a+r)$, so $r\ll a$ is required. The level of the direct path is $E'+\Delta$, because state 1 lies $\Delta$ below $M$. With relaxation energy 3.0 eV, and with the classical rate corrected by the one-mode quantum treatment of the nuclei described below, this path has $r=0.021$ s$^{-1}$ at 3 V and shortens $\tau$ by 0.12\%. The smallness rests on that choice: with 2.5 eV, $r\approx2$ s$^{-1}$ and $\tau$ falls by 10\%; with 2.0 eV, $r$ is about ten times $a$ and the plateau is lost.

Temperature matters more. At 2 V and 360 K, with prefactors and energies held fixed, $\tau$ is 0.72 ms and the share has risen from 0.015 to 0.128. The return barrier is 0.50 eV, whereas the electronic barrier for an electron at the Fermi energy is $(1-0.205)^2/4=0.16$ eV. Heating therefore raises $b$ faster than $c$ and moves the plateau to higher bias. At 3 V and near 300 K the activation energy of $\tau$ is 0.70 eV, the barrier $B$ and not the height $\Delta$ of the intermediate.

Other corrections are smaller for this example. A one-mode quantum treatment of the nuclei, with 50 meV phonons and the electron at the Fermi energy, doubles $c$ at 2 V; by \eqref{excess}, this changes $\tau$ by less than 1\%. The field dependence of tunnelling raises $c$ by a factor of 1.31 between zero field and the field at 3 V, again a small effect on the plateau. At 3 V the tunnelling exponents are 8.6 towards the channel and 50 towards the gate, so exchange with the gate is negligible. Upper valleys, placed roughly 0.2 eV above the band edge, hold 0.3\% of the main density at 3 V and, with equal coupling, add 2\% to $c$, since capture favours energetic electrons. Their position is uncertain; at 0.1 eV and the same Fermi energy the figures are 12\% and 35\%, which still hardly moves $\tau$ on the plateau. Interface states of $10^{12}$ eV$^{-1}$cm$^{-2}$ stretch the interval from 1.5 to 3 V by 6 mV. The largest field, 3.0 MV/cm, is 0.37 of a rough breakdown field of 8 MV/cm.

A real amorphous oxide contains traps with a spread of depths, levels and barriers, and the plateau of one trap does not make the response of the whole device flat. The relaxation energy of 1 eV is a favourable choice. With $\lambda=2.8$ eV and the original neutral intermediate, $c=0.0665$ s$^{-1}$ at 2 V. Equation \eqref{tau} then gives $\tau\simeq b/(ac)=3.4\times10^4$ s, and the plateau is absent at that bias. This uses the classical rate; quantum motion of the nuclei raises so slow a rate by more than the factor of 2 found above, but leaves it far below $b$. With the other parameters fixed, $\tau$ lies within 10\% of $1/a$ at 3 V only for $\lambda$ below about 1.4 eV with the classical rate, or about 1.5 eV with the one-mode quantum rate. Within the model, and where $c$ varies strongly with bias, a flat capture time places a bound on the return rate, $b\ll c$, as well as on the entry rate. An electronic rate near its maximum can be nearly flat by itself: with $\lambda=1$ eV and $E'_0=-0.98$ eV, $c$ changes by only 12\% between 1.5 and 3 V with the classical rate, or about 20\% with the smoothed one-mode quantum rate, and no bound on $b$ follows. So deep a trap is full in equilibrium even at $-0.5$ V and would have to be emptied by other means before each capture. The numerical output that follows lists the remaining intermediate values.

\section*{Table of computed values}
\begin{verbatim}
MoS2: mass 0.5 m0, degeneracy 4; T 300 K, kT 25.85 meV
Al2O3: thickness 10.0 nm, permittivity 8.0
oxide barrier 2.5 eV, tunnelling mass 0.3 m0
trap: depth 1.0 nm, zero-field level 0.0 eV, relaxation 1.0 eV
electronic prefactor w 2.0e+10 1/s, attempt rate 1.0e+13 1/s
thermal barrier 0.7 eV, intermediate above state 1 by 0.2 eV
density of states 4.177e+14 1/(eV cm2)
thermal rates: a 17.40 1/s, b 3.984e+04 1/s; 1/a 57.48 ms
V(V) n(1e12/cm2) F(MV/cm) E_F-E_C(eV) level-E_F(eV) c(1/s)
0.0 0.380 0.086 -0.0860 0.0774 4.534e+03
0.5 2.371 0.536 -0.0363 -0.0173 6.482e+04
1.0 4.497 1.017 -0.0171 -0.0846 2.854e+05
1.5 6.650 1.504 -0.0042 -0.1462 9.453e+05
2.0 8.816 1.994 0.0060 -0.2054 2.688e+06
2.5 10.988 2.485 0.0147 -0.2632 6.864e+06
3.0 13.164 2.978 0.0225 -0.3202 1.607e+07
neutral M: V(V) tau(ms) 1/c(us) share(a+b)/(a+b+c) tau_emission(ms)
0.0 562.75 220.5 0.8979 0.03738
0.5 92.82 15.43 0.3808 0.1043
1.0 65.50 3.504 0.1226 0.7803
1.5 59.90 1.058 0.0405 7.514
2.0 58.33 0.372 0.0146 71.95
2.5 57.81 0.1457 0.0058 667.3
3.0 57.62 0.06224 0.0025 6026
slopes, decades per V: V(V) with M, without M
0.0 -4.0345 -4.493
1.0 -0.1387 -1.132
2.0 -0.0125 -0.857
3.0 -0.0017 -0.705
tau within 10% of 1/a above V = 1.131 V
1.5 to 3 V: tau falls by factor 1.0396, 1/c by 17.00
visits to M per capture: 9.79 at 0 V, 1.0025 at 3 V
1 - variance/tau^2 at 3 V: 2.16e-06
charged M: V(V) time to stable state(ms) time to first charge(us)
0.0 1206.93 220.5
1.0 59.66 3.504
2.0 57.50 0.372
3.0 57.48 0.06224
high neutral M (0.45 eV), 2 V: b 6.31e+08 1/s, tau 13.6 s, share 0.9958
slow charged M (relaxation 2.8 eV), 2 V: capture 0.0665 1/s, tau 15.1 s
barrier dipole 0.02 e nm, 1.5 to 3 V: rate factor 1.121
same with local-field factor 3.33: 1.462
quantum nuclear factor on c, phonon 50 meV, 2 V: 2.00
field-tunnelling factor on c, 0 to 3 V: 1.310
tunnel exponents at 3 V: channel 8.60, gate 49.7
direct path (relaxation 3.0 eV), 3 V: 0.0207 1/s, tau lower by 0.119 %
upper valleys (rough 0.2 eV), 3 V: 0.26 % of main density
interface states 1e12/(eV cm2): voltage stretch 1.5 to 3 V 6.0 mV
field at 3 V / rough breakdown 8.0 MV/cm: 0.372
activation energy of tau: 0.483 eV at 0 V, 0.699 eV at 3 V
360 K, 2 V: tau 0.723 ms, share 0.128
\end{verbatim}
